**Charge states of double donors with 1.5 acceptors per donor**

The program tests that double donors of density \(N_D\), compensated by \(1.5N_D\) shallow acceptors, become half singly and half doubly ionized at low temperature when \(U=I_2-I_1>0\). Here \(I_1\) and \(I_2\) are the energies needed to take the first and second donor electrons to the conduction band. It solves full charge neutrality, including free carriers and neutral acceptors, and asserts agreement with the derived populations, Fermi level and neutral-donor fraction. It also enumerates the charge configurations of four donors and six acceptors with Coulomb interactions, and asserts the expected ground state for both signs of \(U\) in 300 random arrangements. Further assertions cover other compensation ratios, the mass-action law and the emission rate from detailed balance. For rough selenium-in-silicon parameters, the output shows equal populations at 77 K and very nearly equal ones at 300 K. At 500 K, in this model with a fixed gap, free holes shift them to about 0.535 singly and 0.465 doubly ionized; the smaller gap of real silicon at that temperature would make the shift larger.

## Check in Python

```python
"""
Result under test: double donors with 1.5 shallow acceptors per donor have,
at low temperature, N0 = 0 and N+ = N++ = N_D/2, provided U = I2 - I1 > 0.
I1, I2: energies to take the first and second donor electron to the
conduction band. N0, N+, N++: densities of neutral, singly and doubly
ionized donors. Energies in eV from the valence-band edge, densities in cm^-3.
Material parameters are rough values for selenium and boron in silicon.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K_B = const.k / const.e
I1, I2 = 0.30, 0.60
U = I2 - I1
GAP = 1.12
GAP_COLD = 1.17
ACCEPTOR_LEVEL = 0.045
N_D = 1.0e16
RATIO = 1.5
MASS_DOS_E, MASS_DOS_H = 1.1, 0.8
MASS_SPEED, MASS_LIGHT = 0.26, 0.19
EPS_R = 11.7
CROSS_SECTION = 1.0e-15   # cm^2, rough electron capture cross-section


def band_density(mass, temperature):
    """Effective density of states in cm^-3."""
    argument = 2 * np.pi * mass * const.m_e * const.k * temperature / const.h**2
    return 2 * argument**1.5 * 1e-6


def donor_fractions(mu, kt, level_second, repulsion):
    """Fractions of D++, D+, D0 from the four spin occupations."""
    weights = np.zeros(3)
    for up, down in product((0, 1), repeat=2):
        count = up + down
        energy = level_second * count + repulsion * up * down
        weights[count] += np.exp(-(energy - mu * count) / kt)
    return weights / weights.sum()


def equilibrium(temperature, ratio=RATIO, gap=GAP):
    """Solve full charge neutrality, with both bands and neutral acceptors."""
    kt = K_B * temperature
    n_acceptor = ratio * N_D

    def contents(mu):
        electrons = band_density(MASS_DOS_E, temperature) * np.exp((mu - gap) / kt)
        holes = band_density(MASS_DOS_H, temperature) * np.exp(-mu / kt)
        hole_weight = 4 * np.exp((ACCEPTOR_LEVEL - mu) / kt)
        neutral_acceptor = hole_weight / (1 + hole_weight)
        fractions = donor_fractions(mu, kt, gap - I2, U)
        return electrons, holes, neutral_acceptor, fractions

    def negative_excess(mu):
        electrons, holes, neutral, f = contents(mu)
        negative = electrons + n_acceptor * (1 - neutral)
        positive = holes + N_D * (f[1] + 2 * f[0])
        return (negative - positive) / N_D

    mu = brentq(negative_excess, 0.0, gap, xtol=1e-15, rtol=1e-14)
    electrons, holes, neutral, f = contents(mu)
    return dict(mu=mu, n=electrons, p=holes, neutral_acceptor=neutral,
                double=f[0], single=f[1], neutral=f[2])


# Full neutrality against the low-temperature results
cold = equilibrium(77.0)
room = equilibrium(300.0)
hot = equilibrium(500.0)
assert abs(cold["single"] - 0.5) < 1e-9
assert abs(cold["double"] - 0.5) < 1e-9
assert cold["neutral"] < 1e-15
for temperature, state, tolerance in ((77.0, cold, 1e-8), (300.0, room, 1e-3)):
    kt = K_B * temperature
    assert abs(state["mu"] - (GAP - I2 - kt * np.log(2))) < tolerance * kt
    leading = np.exp(-U / kt) / 8
    assert abs(state["neutral"] / leading - 1) < 1e-3

# Other compensation ratios: populations follow 2-c and c-1
for c in (1.2, 1.8):
    state = equilibrium(77.0, ratio=c)
    assert abs(state["single"] - (2 - c)) < 1e-9
    assert abs(state["double"] - (c - 1)) < 1e-9

# Mass action and quadratic for N0, at temperatures that are not small
for u_over_kt in (1.0, 3.0, 8.0):
    mu = brentq(lambda m: donor_fractions(m, 1.0, 0.0, u_over_kt)
                @ np.array([0, 1, 2]) - 0.5, -20, 20, xtol=1e-14)
    double, single, neutral = donor_fractions(mu, 1.0, 0.0, u_over_kt)
    r = np.exp(-u_over_kt)
    b = (1 + r) / 2
    root = (r / 8) / (b + np.sqrt(b * b + (1 - r) * r / 4))
    assert abs(neutral / root - 1) < 1e-9
    assert abs(neutral * double / single**2 / (r / 4) - 1) < 1e-9

# Ground state by enumeration: 4 donors and 6 acceptors, neutral overall
occupations = np.array([d + a for d in product((0, 1, 2), repeat=4)
                        for a in product((0, 1), repeat=6)])
occupations = occupations[occupations.sum(axis=1) == 8]
donor_occ, acceptor_occ = occupations[:, :4], occupations[:, 4:]
charges = np.hstack([2 - donor_occ, -acceptor_occ]).astype(float)


def site_energy(first, second):
    """Energy without Coulomb coupling between centres."""
    table = np.array([0.0, GAP - second, 2 * GAP - first - second])
    return table[donor_occ].sum(axis=1) + ACCEPTOR_LEVEL * acceptor_occ.sum(axis=1)


bare = site_energy(I1, I2)
filled = acceptor_occ.sum(axis=1) == 6
neutral_count = (donor_occ == 2).sum(axis=1)
pair_cost = (bare[filled & (neutral_count == 1)].min()
             - bare[filled & (neutral_count == 0)].min())
assert abs(pair_cost - U) < 1e-12
acceptor_cost = bare[~filled].min() - bare.min()
assert acceptor_cost > 0

coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9   # eV nm
box = (4 / N_D) ** (1 / 3) * 1e7                                  # nm
rng = np.random.default_rng(12)
samples = 300
potentials = []
matches_positive = matches_negative = 0
swapped = site_energy(I2, I1)
for _ in range(samples):
    positions = rng.random((10, 3)) * box
    distance = np.linalg.norm(positions[:, None] - positions[None], axis=2)
    np.fill_diagonal(distance, np.inf)
    coupling = coulomb / distance
    interaction = 0.5 * ((charges @ coupling) * charges).sum(axis=1)
    best = np.argmin(bare + interaction)
    counts = np.bincount(donor_occ[best], minlength=3)
    matches_positive += tuple(counts) == (2, 2, 0)
    potentials.extend(-(coupling @ charges[best])[:4])
    best = np.argmin(swapped + interaction)
    counts = np.bincount(donor_occ[best], minlength=3)
    matches_negative += tuple(counts) == (3, 0, 1)
spread = np.std(potentials)
assert matches_positive == samples
assert matches_negative == samples
assert spread < U / 4


# Emission of the first electron, checked by detailed balance
def speed(temperature):
    """Rough thermal speed in cm/s."""
    return 100 * np.sqrt(3 * const.k * temperature / (MASS_SPEED * const.m_e))


def emission_rate(temperature):
    return (2 * CROSS_SECTION * speed(temperature)
            * band_density(MASS_DOS_E, temperature)
            * np.exp(-I1 / (K_B * temperature)))


balance = CROSS_SECTION * speed(300.0) * room["n"] * room["single"] / room["neutral"]
assert abs(balance / emission_rate(300.0) - 1) < 1e-9
freeze = brentq(lambda t: np.log(emission_rate(t)), 60.0, 300.0)
frozen = equilibrium(freeze)
assert frozen["neutral"] < 1e-6

# Sizes of other neglected effects
wide = equilibrium(77.0, gap=GAP_COLD)
gap_effect = abs(wide["single"] - cold["single"])
assert gap_effect < 1e-9
off = equilibrium(77.0, ratio=1.01 * RATIO)
excited_gap = 0.25
excited_weight = 12 * np.exp(-excited_gap / (K_B * 300.0))
assert excited_weight < 0.01
decay = const.hbar / np.sqrt(2 * MASS_LIGHT * const.m_e * I1 * const.e) * 1e9
spacing = N_D ** (-1 / 3) * 1e7
assert spacing > 10 * decay

print(f"First ionization energy I1: {I1:.2f} eV (rough)")
print(f"Second ionization energy I2: {I2:.2f} eV (rough)")
print(f"U = I2 - I1: {U:.2f} eV")
print(f"Gap used: {GAP:.2f} eV (rough)")
print(f"Acceptor level above valence edge: {ACCEPTOR_LEVEL:.3f} eV (rough)")
print(f"Donor density: {N_D:.2e} cm^-3")
print(f"Acceptor density: {RATIO * N_D:.2e} cm^-3")
print(f"Density of D+ at 77 K: {cold['single'] * N_D:.3e} cm^-3")
print(f"Density of D++ at 77 K: {cold['double'] * N_D:.3e} cm^-3")
for temperature, state in ((77, cold), (300, room), (500, hot)):
    print(f"--- T = {temperature} K, kT = {K_B * temperature:.5f} eV")
    print(f"D0, fraction of donors: {state['neutral']:.3e}")
    print(f"D+, fraction of donors: {state['single']:.6f}")
    print(f"D++, fraction of donors: {state['double']:.6f}")
    print(f"Fermi level above valence edge: {state['mu']:.4f} eV")
    print(f"Free electrons: {state['n']:.2e} cm^-3")
    print(f"Free holes: {state['p']:.2e} cm^-3")
    print(f"Neutral fraction of acceptors: {state['neutral_acceptor']:.2e}")
print("--- Enumeration, 4 donors and 6 acceptors")
print(f"Cost of 2 D+ -> D0 + D++: {pair_cost:.3f} eV")
print(f"Least cost of emptying an acceptor: {acceptor_cost:.3f} eV")
print(f"U>0, 2 D+ and 2 D++: {matches_positive} of {samples} samples")
print(f"U<0, 1 D0 and 3 D++: {matches_negative} of {samples} samples")
print("--- Sizes of neglected effects")
print(f"Relative permittivity: {EPS_R:.1f} (rough)")
print(f"Coulomb level spread in these small cubes, rms: {spread:.4f} eV")
print(f"Gap {GAP_COLD:.2f} eV at 77 K, change of D+ fraction: {gap_effect:.1e}")
print(f"Acceptors up 1 percent, D+ fraction: {off['single']:.4f}")
print(f"Acceptors up 1 percent, D++ fraction: {off['double']:.4f}")
print(f"Excited D0 energy assumed: {excited_gap:.2f} eV (rough)")
print(f"Excited D0 relative weight, 300 K: {excited_weight:.1e}")
print(f"Donor spacing N_D^(-1/3): {spacing:.1f} nm")
print(f"Wave-function decay length: {decay:.2f} nm")
print(f"Tunnelling exponent 2R/a at the donor spacing: {2 * spacing / decay:.0f}")
print(f"Capture cross-section: {CROSS_SECTION:.0e} cm^2 (rough)")
print(f"D0 emission rate at 300 K: {emission_rate(300.0):.1e} s^-1")
print(f"D0 emission rate at 77 K: {emission_rate(77.0):.1e} s^-1")
print(f"Temperature for rate 1 s^-1: {freeze:.0f} K")
print(f"D0 fraction at that temperature: {frozen['neutral']:.1e}")
print("finished without a failed check")
```

Running it gives:

```
First ionization energy I1: 0.30 eV (rough)
Second ionization energy I2: 0.60 eV (rough)
U = I2 - I1: 0.30 eV
Gap used: 1.12 eV (rough)
Acceptor level above valence edge: 0.045 eV (rough)
Donor density: 1.00e+16 cm^-3
Acceptor density: 1.50e+16 cm^-3
Density of D+ at 77 K: 5.000e+15 cm^-3
Density of D++ at 77 K: 5.000e+15 cm^-3
--- T = 77 K, kT = 0.00664 eV
D0, fraction of donors: 2.893e-21
D+, fraction of donors: 0.500000
D++, fraction of donors: 0.500000
Fermi level above valence edge: 0.5154 eV
Free electrons: 1.01e-21 cm^-3
Free holes: 4.31e-16 cm^-3
Neutral fraction of acceptors: 6.51e-31
--- T = 300 K, kT = 0.02585 eV
D0, fraction of donors: 1.141e-06
D+, fraction of donors: 0.500004
D++, fraction of donors: 0.499995
Fermi level above valence edge: 0.5021 eV
Free electrons: 1.21e+09 cm^-3
Free holes: 6.60e+10 cm^-3
Neutral fraction of acceptors: 8.38e-08
--- T = 500 K, kT = 0.04309 eV
D0, fraction of donors: 1.458e-04
D+, fraction of donors: 0.535154
D++, fraction of donors: 0.464701
Fermi level above valence edge: 0.4962 eV
Free electrons: 3.21e+13 cm^-3
Free holes: 3.85e+14 cm^-3
Neutral fraction of acceptors: 1.13e-04
--- Enumeration, 4 donors and 6 acceptors
Cost of 2 D+ -> D0 + D++: 0.300 eV
Least cost of emptying an acceptor: 0.475 eV
U>0, 2 D+ and 2 D++: 300 of 300 samples
U<0, 1 D0 and 3 D++: 300 of 300 samples
--- Sizes of neglected effects
Relative permittivity: 11.7 (rough)
Coulomb level spread in these small cubes, rms: 0.0078 eV
Gap 1.17 eV at 77 K, change of D+ fraction: 5.4e-14
Acceptors up 1 percent, D+ fraction: 0.4850
Acceptors up 1 percent, D++ fraction: 0.5150
Excited D0 energy assumed: 0.25 eV (rough)
Excited D0 relative weight, 300 K: 7.6e-04
Donor spacing N_D^(-1/3): 46.4 nm
Wave-function decay length: 0.82 nm
Tunnelling exponent 2R/a at the donor spacing: 114
Capture cross-section: 1e-15 cm^2 (rough)
D0 emission rate at 300 K: 1.2e+07 s^-1
D0 emission rate at 77 K: 2.0e-09 s^-1
Temperature for rate 1 s^-1: 132 K
D0 fraction at that temperature: 4.8e-13
finished without a failed check
```
